# Read's Model of a Charged Dislocation in n-Type Germanium: a program that tests the result

```python
"""Read's model of a charged dislocation in n-type germanium.
Result under test (Gaussian units): acceptor sites a distance c apart, a
fraction f occupied, net donor density N, dielectric constant kappa:
  R = sqrt(f/(pi c N)),  E0 = e^2/(kappa c),  a = c/f,
  U(r) = 2 E0 f [ln(R/r) - (1 - r^2/R^2)/2],
  EF - Ed = 3 E0 f ln(f/fstar),
  fstar = c (pi N)^(1/3) exp(-2(gamma - ln 2)/3).
U is the electron potential energy, EF the Fermi level, Ed the level of an
isolated site. Lengths are in cm and energies in eV unless a name says more.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, k0e, k1e, lambertw

GAMMA = np.euler_gamma
# Rough typical inputs for n-type germanium
kappa, c, N, T = 16.0, 0.40e-7, 1e15, 250.0
depth, gap = 0.50, 0.70              # Ec - Ed and band gap, eV
m_long, m_trans, m_hole = 1.6, 0.08, 0.35
donor_depth, deform_pot, poisson = 0.01, 5.0, 0.2

e_esu = const.e * const.c * 10.0
E0 = e_esu**2 / (kappa * c) / (const.e * 1e7)


def thermal(temp):
    return const.k * temp / const.e


def band_density(mass, temp):
    x = 2 * np.pi * mass * const.m_e * const.k * temp / const.h**2
    return 2 * x**1.5 * 1e-6


m_dos = 4**(2 / 3) * (m_long * m_trans**2)**(1 / 3)   # four valleys
m_cond = 3 / (1 / m_long + 2 / m_trans)


def fermi_depth(temp, dop):
    return thermal(temp) * np.log(band_density(m_dos, temp) / dop)


def f_star(dop):
    return c * (np.pi * dop)**(1 / 3) * np.exp(-2 * (GAMMA - np.log(2)) / 3)


def occupation(drive, dop):
    x = drive / E0
    return x / 3 / lambertw(x / (3 * f_star(dop))).real


def radius(f, dop=N):
    return np.sqrt(f / (np.pi * c * dop))


def smooth_U(r, f, R):
    return 2 * E0 * f * (np.log(R / r) - 0.5 * (1 - (r / R)**2))


# Direct electrostatics of a long finite row and a uniform charged cylinder.
# Energies in e^2/(kappa*spacing); span = half length / R.
s_grid = np.linspace(np.log(1e-9), np.log(400.0), 300001)
t_grid = np.exp(s_grid)
disk = 2 * j1(t_grid) / t_grid


def background(r_over_R, span):
    y = 2 * j0(r_over_R * t_grid) * disk * -np.expm1(-t_grid * span)
    return trapezoid(y, s_grid)


def row_energy(R_over_spacing):
    M = int(1000 * R_over_spacing)
    span = (M + 0.5) / R_over_spacing
    row = np.sum(1.0 / np.arange(1, M + 1))
    own = trapezoid(disk**2 * -np.expm1(-t_grid * span), s_grid)
    return row - background(0.0, span) + own


kT = thermal(T)
Nc = band_density(m_dos, T)
drive = depth - fermi_depth(T, N)
f = occupation(drive, N)
a, R = c / f, radius(f)
ratio = R / a

# Row energy and potential against direct sums
W_formula = np.log(ratio / 2) + GAMMA - 0.75
W_direct = row_energy(ratio)
assert abs(W_direct - W_formula) < 1e-4
M = int(1000 * ratio)
n = np.arange(-M, M + 1)


def direct_potential(r):
    row = np.sum(1 / np.sqrt((r / a)**2 + n**2))
    return E0 * f * (row - background(r / R, (M + 0.5) / ratio))


for r in (2 * a, 0.5 * R):
    assert abs(direct_potential(r) - smooth_U(r, f, R)) < 2e-4 * E0 * f
assert abs(direct_potential(1.5 * R)) < 2e-4 * E0 * f
ripple = direct_potential(a) - smooth_U(a, f, R)

# Barrier on the line midway between two occupied sites
barrier = 2 * E0 * f * (np.log(2 * ratio) + GAMMA - 0.5)
half = np.arange(M) + 0.5
mid_direct = E0 * f * (2 * np.sum(1 / half) - background(0.0, M / ratio))
assert abs(mid_direct - barrier) < 2e-4 * E0 * f


# Occupation laws against finite differences of the direct energies
def ordered_energy(g):
    return E0 * g**2 * row_energy(radius(g) * g / c)


def random_energy(g):
    return E0 * g**2 * row_energy(radius(g) / c)


def random_mu(g):
    return 2 * E0 * g * (np.log(radius(g) / (2 * c)) + GAMMA - 0.5)


h = 0.02 * f
mu_direct = (ordered_energy(f + h) - ordered_energy(f - h)) / (2 * h)
assert abs(mu_direct / drive - 1) < 1e-3
mu_rand = (random_energy(f + h) - random_energy(f - h)) / (2 * h)
assert abs(mu_rand / random_mu(f) - 1) < 1e-3
# Potential at one fixed occupied site, itself excluded
fixed_site = E0 * f * (2 * np.sum(1.0 / np.arange(1, M + 1))
                       - background(0.0, (M + 0.5) / ratio))
assert abs(drive - fixed_site - E0 * f) < 1e-3 * E0 * f


# Poisson-Boltzmann tail: u = U/kT, r in Debye lengths, x = ln r,
# q = 2 E0 f/kT. Returns core shift, density at r = R, identity ratio.
def screened_line(q):
    edge, r0 = np.sqrt(2 * q), 1e-3
    r1 = edge + 15
    slope = -r1 * k1e(r1) / k0e(r1)

    def rhs(x, y):
        return [y[1], -np.exp(2 * x) * np.expm1(-y[0])]

    def inward(p, dense=False):
        u1 = np.exp(p)
        return solve_ivp(rhs, (np.log(r1), np.log(r0)), [u1, slope * u1],
                         method="DOP853", rtol=1e-9, atol=1e-20,
                         dense_output=dense)

    def miss(p):
        return np.log((-inward(p).y[1, -1] + r0**2 / 2) / q)

    sol = inward(brentq(miss, -40, 0, xtol=1e-10), True)
    sharp = q * (np.log(edge / r0) - 0.5 * (1 - (r0 / edge)**2))
    x = np.linspace(np.log(r0), np.log(r1), 6001)
    u = sol.sol(x)[0]
    moment = 4 * trapezoid(np.exp(2 * x) * (u + np.expm1(-u)), x)
    return (sol.y[0, -1] - sharp, np.exp(-sol.sol(np.log(edge))[0]),
            moment / q**2)


q = 2 * E0 * f / kT
shift, edge_density, identity = screened_line(q)
assert abs(identity - 1) < 1e-3
shift_large = screened_line(400.0)[0]
assert abs(shift_large - 1) < 0.1
q_nodes = np.linspace(0.5, 8.0, 9)
tail = CubicSpline(q_nodes, [screened_line(v)[0] for v in q_nodes])
assert abs(tail(q) - shift) < 0.01


def tail_energy(g):
    return kT * tail(2 * E0 * g / kT)


f_tail = brentq(lambda g: 3 * E0 * g * np.log(g / f_star(N))
                + tail_energy(g) - drive, 0.03, 0.3)
f_random = brentq(lambda g: random_mu(g) + tail_energy(g)
                  + kT * np.log(2 * g / (1 - g)) - drive, 0.03, 0.3)
f_free = 1 / (1 + 2 * np.exp(-drive / kT))
full_cost = 3 * E0 * np.log(1 / f_star(N))
assert max(f, f_tail, f_random) < 0.25 < f_free
assert occupation(gap, N) < 1 / 3


# Capture of one more electron, strain left out: over the barrier, then
# with tunnelling
def capture_time(exponent, temp):
    speed = 100 * np.sqrt(8 * const.k * temp / (np.pi * m_cond * const.m_e))
    return np.exp(exponent) / (N * speed * c**2)


r_path = np.geomspace(0.05 * a, 0.98 * R, 3000)
orders = np.arange(1, 61)[:, None]
wave = np.sum((-1.0)**orders * k0(2 * np.pi * orders * r_path / a), axis=0)
V_path = smooth_U(r_path, f, R) + 4 * E0 * f * wave
assert abs(V_path[0] / barrier - 1) < 0.01


def escape_exponent(energy):
    height = np.clip(V_path - energy, 0, None) * const.e
    decay = np.sqrt(2 * m_cond * const.m_e * height) / const.hbar
    action = trapezoid(decay, r_path * 0.01) + decay[0] * r_path[0] * 0.01
    return energy / kT + 2 * action


levels = np.linspace(0.02, barrier, 400)
exponents = [escape_exponent(v) for v in levels]
best = int(np.argmin(exponents))

# Other neglected effects
r_hole = np.geomspace(c, R, 4000)
Nv = band_density(m_hole, T)
hole_gap = gap - fermi_depth(T, N) - smooth_U(r_hole, f, R)
holes = trapezoid(2 * np.pi * r_hole * Nv * np.exp(-hole_gap / kT), r_hole)
neutral = 2 * N / Nc * np.exp(donor_depth / kT)
b_edge = c * np.sin(np.pi / 3)


def strain_energy(r):
    return (deform_pot * (1 - 2 * poisson) / (1 - poisson)
            * b_edge / (2 * np.pi * r))


debye = R / np.sqrt(2 * q)
nm = 1e7
print(f"kappa {kappa:.0f}; site spacing c {c*nm:.2f} nm")
print(f"N {N:.1e} cm^-3; T {T:.0f} K; kT {kT*1e3:.2f} meV")
print(f"Ec-Ed {depth:.2f} eV; gap {gap:.2f} eV")
print(f"masses/m: long {m_long}, trans {m_trans}, hole {m_hole}")
print(f"masses/m: density {m_dos:.3f}, conductivity {m_cond:.3f}")
print(f"Nc {Nc:.3e} cm^-3; Ec-EF {fermi_depth(T,N):.4f} eV")
print(f"drive EF-Ed {drive:.4f} eV; E0 {E0:.4f} eV")
print(f"x=(EF-Ed)/E0 {drive/E0:.4f}")
print(f"fc {c*(np.pi*N)**(1/3):.5f}; fstar {f_star(N):.5f}")
print(f"occupied fraction f {f:.4f}")
print(f"electron spacing a {a*nm:.3f} nm; R {R*nm:.1f} nm")
print(f"R/a {ratio:.2f}; E0*f {E0*f*1e3:.2f} meV")
print(f"row energy/(e2/kappa a): direct {W_direct:.5f}")
print(f"row energy/(e2/kappa a): formula {W_formula:.5f}")
print(f"dE/df direct {mu_direct:.5f} eV")
print(f"fixed-site potential {fixed_site:.4f} eV")
for r, name in ((a, "a"), (10 * a, "10a"), (R / 2, "R/2")):
    print(f"U({name}) {smooth_U(r,f,R)*1e3:.2f} meV at {r*nm:.1f} nm")
print(f"row granularity at r=a {ripple*1e3:.3f} meV")
print(f"even-row law extrapolated to full occupation {full_cost:.2f} eV")
print(f"f without repulsion {f_free:.5f}")
print("T(K)  EF-Ed(eV)  f  R(nm)  classical capture time without strain(s)")
for temp in (200.0, 250.0, 300.0):
    d = depth - fermi_depth(temp, N)
    g = occupation(d, N)
    top = 2 * E0 * g * (np.log(2 * radius(g) * g / c) + GAMMA - 0.5)
    tau = capture_time(top / thermal(temp), temp)
    print(f"{temp:.0f}  {d:.4f}  {g:.4f}  {radius(g)*nm:.1f}  {tau:.1e}")
print("N(cm^-3)  f  R(nm)  f if EF-Ed=gap   [250 K]")
for dop in (1e14, 1e15, 1e16, 1e17, 1e18):
    g = occupation(depth - fermi_depth(T, dop), dop)
    print(f"{dop:.0e}  {g:.4f}  {radius(g,dop)*nm:.1f}"
          f"  {occupation(gap,dop):.4f}")
print(f"Debye length {debye*nm:.1f} nm; R/Debye {R/debye:.2f}")
print(f"q=2*E0*f/kT {q:.3f}; tail shift delta {shift:.3f}")
print(f"delta at q=400 {shift_large:.3f}")
print(f"Poisson-Boltzmann identity ratio {identity:.6f}")
print(f"n(R)/N with soft edge {edge_density:.3f}")
print(f"f ordered row + tail {f_tail:.4f}")
print(f"f random row + tail + entropy {f_random:.4f}")
print(f"capture barrier without strain {barrier:.4f} eV = {barrier/kT:.2f} kT")
print(f"tunnelling: best energy {levels[best]:.3f} eV")
print(f"tunnelling: exponent {exponents[best]:.2f}")
print(f"capture time with tunnelling, without strain "
      f"{capture_time(exponents[best],T):.1e} s")
print(f"EF-Ev at r=c, smeared row {hole_gap[0]:.3f} eV")
print(f"hole charge/line charge, smeared row, cutoff r=c {holes*c/f:.1e}")
print(f"neutral donors, ground level only {neutral:.1e} (depth {donor_depth} eV)")
print(f"donors in length R {ratio:.0f}; scatter {ratio**-0.5:.3f}")
print(f"deformation pot. {deform_pot} eV; Poisson ratio {poisson}")
print(f"dilatation-only strain shift at a {strain_energy(a)*1e3:.1f} meV")
print(f"dilatation-only strain shift at R {strain_energy(R)*1e3:.2f} meV")
print(f"field at r=a {2*E0*f/a*(1-(a/R)**2)*1e-6:.3f} MV/cm")
print("OK")
```

Output:

```
kappa 16; site spacing c 0.40 nm
N 1.0e+15 cm^-3; T 250 K; kT 21.54 meV
Ec-Ed 0.50 eV; gap 0.70 eV
masses/m: long 1.6, trans 0.08, hole 0.35
masses/m: density 0.547, conductivity 0.117
Nc 7.727e+18 cm^-3; Ec-EF 0.1929 eV
drive EF-Ed 0.3071 eV; E0 0.2250 eV
x=(EF-Ed)/E0 1.3651
fc 0.00586; fstar 0.00633
occupied fraction f 0.1452
electron spacing a 2.754 nm; R 340.0 nm
R/a 123.43; E0*f 32.68 meV
row energy/(e2/kappa a): direct 3.94973
row energy/(e2/kappa a): formula 3.94973
dE/df direct 0.30714 eV
fixed-site potential 0.2745 eV
U(a) 282.04 meV at 2.8 nm
U(10a) 131.77 meV at 27.5 nm
U(R/2) 20.79 meV at 170.0 nm
row granularity at r=a 0.120 meV
even-row law extrapolated to full occupation 3.42 eV
f without repulsion 1.00000
T(K)  EF-Ed(eV)  f  R(nm)  classical capture time without strain(s)
200  0.3515  0.1609  357.9  7.3e+02
250  0.3071  0.1452  340.0  5.0e-01
300  0.2615  0.1286  319.9  3.6e-03
N(cm^-3)  f  R(nm)  f if EF-Ed=gap   [250 K]
1e+14  0.1063  919.8  0.2364
1e+15  0.1452  340.0  0.2750
1e+16  0.1977  125.4  0.3265
1e+17  0.2710  46.4  0.3979
1e+18  0.3780  17.3  0.5012
Debye length 138.0 nm; R/Debye 2.46
q=2*E0*f/kT 3.033; tail shift delta 0.689
delta at q=400 0.973
Poisson-Boltzmann identity ratio 0.999995
n(R)/N with soft edge 0.667
f ordered row + tail 0.1399
f random row + tail + entropy 0.1184
capture barrier without strain 0.3651 eV = 16.95 kT
tunnelling: best energy 0.262 eV
tunnelling: exponent 14.84
capture time with tunnelling, without strain 6.0e-02 s
EF-Ev at r=c, smeared row 0.099 eV
hole charge/line charge, smeared row, cutoff r=c 1.1e-04
neutral donors, ground level only 4.1e-04 (depth 0.01 eV)
donors in length R 123; scatter 0.090
deformation pot. 5.0 eV; Poisson ratio 0.2
dilatation-only strain shift at a 75.1 meV
dilatation-only strain shift at R 0.61 meV
field at r=a 0.237 MV/cm
OK
```
